# Coherent-potential self-energy of a binary mass-disordered crystal

**Q.** You want to replace a crystal with two kinds of mass by a uniform medium. What is the crystal, and where does the disorder enter?

**A.** Take a harmonic cubic crystal with one atom per cell. Each site independently has mass $M$ with probability $1-c$, or $M(1-\varepsilon)$ with probability $c$. A heavy impurity has $\varepsilon<0$. The force-constant matrix $\Phi$ is the same for every arrangement; this is the main restriction. I set $\hbar=1$, so a frequency may be quoted as an energy.

For motion at frequency $\omega$, the displacement response to a force is governed by

$$G=(M_n\omega^2-\Phi)^{-1}=(M\omega^2-V_n-\Phi)^{-1},$$

where $V_n=0$ on a host site and $V_n=V=\varepsilon M\omega^2$ on an impurity site, because $M(1-\varepsilon)\omega^2=M\omega^2-V$. The disorder is confined to single sites, but its strength grows with frequency. The retarded response has $\omega$ slightly above the real axis.

The average over arrangements defines an exact self-energy matrix by $\langle G\rangle=(M\omega^2-\Sigma_{\rm ex}-\Phi)^{-1}$. In general it connects different sites. The approximation is to replace it by one number $\Sigma(\omega)$ on every site. With $Z=M\omega^2-\Sigma$, the medium has the on-site element

$$F=[(Z-\Phi)^{-1}]_{00}=\int\frac{g(\phi)\,d\phi}{Z-\phi},$$

where $g$ is the normalized distribution of eigenvalues of $\Phi$. Cubic symmetry makes the $3\times3$ on-site block a multiple of the identity, so $F$ is a scalar.

**Q.** A number on every site is easy to postulate. What fixes it?

**A.** Put one real atom of species $s$ into the medium. Relative to the medium its perturbation is $u_s=V_s-\Sigma$. Waves may scatter from it, return through $F$, and scatter again:

$$t_s=u_s+u_sFu_s+\cdots=\frac{u_s}{1-u_sF}.$$

The closed form also follows from solving $t_s=u_s+u_sFt_s$, so it does not need the series to converge. The full Green matrix with this atom is $G_{\rm m}+G_{\rm m}t_sG_{\rm m}$, with $t_s$ acting on its site and $G_{\rm m}$ the medium's matrix. Its average equals $G_{\rm m}$ when

$$(1-c)\frac{-\Sigma}{1+\Sigma F}+c\,\frac{V-\Sigma}{1-(V-\Sigma)F}=0.$$

Thus an atom drawn at random causes no scattering on average. Multiply by both denominators:

$$-(1-c)\Sigma[1-(V-\Sigma)F]+c(V-\Sigma)(1+\Sigma F)=0.$$

The terms without $F$ are $-(1-c)\Sigma+cV-c\Sigma=cV-\Sigma$. Those with $F$ have coefficients $(1-c)$ and $c$, which add to one, giving $\Sigma(V-\Sigma)F$. Hence $\Sigma[1-(V-\Sigma)F]=cV$, or

$$\boxed{\Sigma=\frac{cV}{1-(V-\Sigma)F(M\omega^2-\Sigma)}}.$$

This is the coherent-potential approximation, CPA. The unknown appears on both sides, since the returning wave travels through the very medium that is being determined.

**Q.** A nonlinear equation can have several roots. Could one describe waves that grow?

**A.** The retarded root must have $\operatorname{Im}\Sigma\le0$ at real $V$. To see that the condition is compatible with this, define $A=F^{-1}+\Sigma$. The on-site response of an embedded atom is $F/(1-u_sF)=1/(A-V_s)$. Its average must be $F=1/(A-\Sigma)$:

$$\frac1{A-\Sigma}=\frac{1-c}{A}+\frac{c}{A-V}=\frac{A-(1-c)V}{A(A-V)}.$$

Inverting and solving for $\Sigma$ gives

$$\Sigma=\frac{cVA}{A-(1-c)V}=cV+\frac{c(1-c)V^2}{A-(1-c)V}.$$

Start from a trial value with $\operatorname{Im}\Sigma\le0$, and write the retarded shift as $M\omega^2+i\eta$. Then $\operatorname{Im}Z=\eta-\operatorname{Im}\Sigma>0$. From the integral for $F$ and the Cauchy–Schwarz inequality,

$$-\operatorname{Im}F=\operatorname{Im}Z\int\frac{g\,d\phi}{|Z-\phi|^2}\ge\operatorname{Im}Z\,|F|^2.$$

Since $\operatorname{Im}F^{-1}=-\operatorname{Im}F/|F|^2$, it follows that $\operatorname{Im}F^{-1}\ge\operatorname{Im}Z$, and therefore $\operatorname{Im}A\ge\eta$. The last formula for $\Sigma$ then returns a value with $\operatorname{Im}\Sigma\le0$. Iteration from a damped trial value stays on the damped side.

**Q.** You have demanded that one atom scatter correctly in an invented medium. Why should that reproduce the true dilute crystal?

**A.** First compute the true result without CPA. The average $\langle G\rangle$ is taken over independent sites, so its derivative with respect to $c$ is a sum over sites of the difference between having an impurity and a host atom there. At $c=0$ all other sites are host sites:

$$\left.\frac{d\langle G\rangle}{dc}\right|_{0}=\sum_n\left(G^{(n)}-G_0\right)=\tau\sum_nG_0|n\rangle\langle n|G_0=\tau G_0^2,$$

$$\tau=\frac{V}{1-VF_0}.$$

Here $G_0$ and $F_0$ belong to the pure host, and $G^{(n)}$ has one impurity at $n$. But $\langle G\rangle^{-1}=G_0^{-1}-\Sigma_{\rm ex}$ gives $\langle G\rangle=G_0+G_0\Sigma_{\rm ex}G_0+\cdots$. Comparing the terms linear in $c$,

$$\Sigma_{\rm ex}=c\tau\,\mathbf 1+O(c^2).$$

In CPA, $\Sigma$ vanishes with $c$ when $1-VF_0\ne0$. Then $F\to F_0$, and the boxed equation also gives $c\tau$. All repeated scattering from one impurity is included; this is not an expansion in small mass difference.

The comparison is made at fixed frequency with $\operatorname{Im}\omega>0$, where $G_0$ decays with distance and the site sum converges. On the real axis I use the limiting value of $\tau$, away from singular points of the spectrum.

An eight-site periodic chain allows an independent test, because all 256 arrangements can be averaged. At $\varepsilon=0.6$ and $M\omega^2/k=1.3+0.5i$, with $k$ the spring constant, the linear coefficient agrees with $\tau$ to $6\times10^{-8}$ relative to $|\tau|$.

**Q.** And if almost every atom is an “impurity”?

**A.** Exchange the names. Measured from the other pure crystal, the perturbation is $V'=-V$ and the self-energy is $\Sigma'=\Sigma-V$. The medium's $Z$ is unchanged, and so is the average-scattering condition. The same argument therefore gives agreement to first order in $1-c$. In the chain, reducing $1-c$ from 0.002 to 0.001 reduced the difference between the CPA and fully averaged self-energies by a factor of 3.985, close to the factor 4 of a quadratic error.

**Q.** Then what is the first thing CPA gets wrong?

**A.** Repeated travel between the same two impurities. For a scalar lattice, let $g_n$ be the host response between sites 0 and $n$, and let $D=-dF_0/d(M\omega^2)=\sum_ng_n^2$, including $g_0=F_0$.

For small $\Sigma$, $F=F_0+D\Sigma+O(\Sigma^2)$, so

$$1-(V-\Sigma)F=1-VF_0+\Sigma(F_0-VD)+O(\Sigma^2).$$

Put $\Sigma=c\tau$ in the correction and expand the denominator. The coefficient of $c^2$ is

$$s_{\rm CPA}=-\frac{\tau^2(F_0-VD)}{1-VF_0}.$$

Because $V/(1-VF_0)=\tau$ and $1/(1-VF_0)=1+\tau F_0$,

$$s_{\rm CPA}=-\tau^2F_0+\tau^3(D-F_0^2)=-\tau^2F_0+\tau^3\sum_{n\ne0}g_n^2.$$

For two actual impurities separated by $n$, the scattering matrix is

$$\begin{pmatrix}\tau^{-1}&-g_n\\-g_n&\tau^{-1}\end{pmatrix}^{-1}
=\frac1{1-\tau^2g_n^2}\begin{pmatrix}\tau&\tau^2g_n\\\tau^2g_n&\tau\end{pmatrix}.$$

Let $T$ be the total scattering matrix, $G=G_0+G_0TG_0$. Subtracting the two separate impurities from the pair matrix gives the $c^2$ part of $\langle T\rangle$. Since $\Sigma_{\rm ex}=\langle T\rangle(1+G_0\langle T\rangle)^{-1}$, we must also subtract $\tau^2G_0$. The exact second-order coefficients are

$$s_{00}=-\tau^2F_0+\sum_{n\ne0}\frac{\tau^3g_n^2}{1-\tau^2g_n^2},$$

$$s_{0n}=\frac{\tau^2g_n}{1-\tau^2g_n^2}-\tau^2g_n=\frac{\tau^4g_n^3}{1-\tau^2g_n^2}.$$

CPA therefore misses $\sum_{n\ne0}\tau^5g_n^4/(1-\tau^2g_n^2)$ on site, and all of $s_{0n}$ between sites. On the chain these missing terms agree with the full average to $3\times10^{-6}$, relative to their largest element.

**Q.** That concerns dilute chains. Does the medium work in three dimensions at equal concentrations?

**A.** I tested it for an fcc lattice with central nearest-neighbour springs and $\varepsilon=-0.251$, using 24 random periodic samples of 216 atoms, half of each species. The frequency was $(0.7+0.08i)\omega_{\max}$, with $\omega_{\max}$ the top of the host spectrum. Compare CPA with the simpler mean-mass crystal, $\Sigma=cV$. The CPA error in the site-averaged self-energy was below 0.0005 of the mean-mass error. For the complex response that yields the density of states the fraction was 0.017. This is not purely an error of CPA: each sample contains exactly half of each species, whereas CPA assumes independent sites, and the number of samples is finite; the sampling scatter of 24 samples is about 0.01 in the same units, so the figure gives only an order of magnitude. The imaginary frequency smooths fine structure, so these figures do not establish the same accuracy at real frequency or for larger mass contrast. Equal concentrations also favour the on-site self-energy: there the two $t_s$ are equal and opposite, so the leading on-site error, proportional to $\langle t_s^3\rangle\langle t_s^2\rangle$, vanishes.

**Q.** You excluded $1-VF_0=0$. Is that more than a technicality?

**A.** It is the condition for a localized vibration of one impurity. Above the host band $F_0>0$, so it needs $V>0$, a light atom. With $x=M\omega^2$,

$$1=\varepsilon xF_0(x)=\varepsilon\int\frac{x\,g(\phi)}{x-\phi}\,d\phi.$$

The integral decreases as $x$ rises above the band. In this three-dimensional crystal $g$ vanishes as a square root at the band top, so the integral is finite there and a minimum mass reduction is needed. For this fcc lattice it is about one quarter. The program prints 0.261, which is slightly high because it joins $g$ to zero at the band top by a straight line instead of a square root. At $\varepsilon=0.6$ the condition, evaluated with the same approximate $g$, gives $x/k=11.515$; direct diagonalization of a 216-atom cell with one light atom gives 11.527, a difference of 0.1%.

At that frequency $V=1/F_0$. The constant term in the expanded CPA denominator disappears, leaving

$$\Sigma^2\left(F_0-\frac{D}{F_0}\right)=\frac{c}{F_0},\qquad
\Sigma=-i\sqrt{\frac{c}{D-F_0^2}}.$$

Here $D=\int g/(x-\phi)^2d\phi$ exceeds $F_0^2$, because a mean square exceeds the squared mean for a spectrum of finite width. The retarded condition selects the minus sign. The linear formula diverges while CPA gives a finite damping proportional to $\sqrt c$: it spreads the isolated level into an impurity band. At $c=10^{-5}$ the imaginary part of the CPA solution is 0.9999 times this leading formula; the smaller real part is of higher order in $\sqrt c$. That tests the limit of CPA, not the true shape of a dilute impurity band. “Correct to first order” cannot be used uniformly across this frequency.

**Q.** How do I turn a complex self-energy into something about heat-carrying vibrations?

**A.** A mode of wavevector $\mathbf q$ and host eigenvalue $\phi_q$ satisfies $M\omega^2-\Sigma(\omega)=\phi_q$. Let $R(\omega)=M\omega^2-\operatorname{Re}\Sigma$, and write the root as $\omega_q-i\Gamma/2$. The amplitude decays as $e^{-\Gamma t/2}$ and its square as $e^{-\Gamma t}$. For weak damping, $R(\omega_q)=\phi_q$, and the imaginary part of the equation is $-R'\Gamma/2-\operatorname{Im}\Sigma=0$. Hence

$$\Gamma=\frac{-2\operatorname{Im}\Sigma}{dR/d\omega}.$$

At fixed real frequency, let $q$ become complex instead. Then $\operatorname{Im}q=-\operatorname{Im}\Sigma/(d\phi/dq)$, and the squared amplitude decays over

$$\ell=\frac1{2\operatorname{Im}q}=\frac{d\phi/dq}{-2\operatorname{Im}\Sigma}.$$

The energy is not absorbed: mass disorder scatters it elastically into other modes. Thus $\ell$ measures the loss of the original wave; a thermal conductivity needs a further transport calculation over all modes.

The density of states needs one extra step, because the kinetic energy contains the actual mass at each site. Averaging $(M_n\omega^2-\Phi)G=\mathbf1$ on site gives

$$\omega^2\langle M_nG_{nn}\rangle=1+(\Phi\langle G\rangle)_{00}=1+(ZF-1)=ZF.$$

The density per vibrational mode is therefore

$$\rho(\omega)=-\frac{2\omega}{\pi}\operatorname{Im}\langle M_nG_{nn}\rangle=-\frac{2}{\pi\omega}\operatorname{Im}(ZF).$$

For the fcc example below it integrates to 1.0002, as a count of all modes should.

**Q.** Long sound waves should hardly notice individual atoms. Does the formula know that?

**A.** Yes. As $\omega\to0$, $V\propto\omega^2$ is small. The form of $\Sigma$ containing $A$ becomes

$$\Sigma=cV+c(1-c)V^2F+O(V^3).$$

The first term replaces $M$ by the mean mass $\bar M=M(1-c\varepsilon)$. Damping starts with the second. With $\Delta M=-\varepsilon M$, $V^2=(\Delta M)^2\omega^4$. In the mean-mass crystal $\operatorname{Im}F=-\pi\rho/(2\bar M\omega)$, and $dR/d\omega\approx2\bar M\omega$, so

$$\Gamma\approx\frac{c(1-c)V^2}{\bar M\omega}\frac{\pi\rho}{2\bar M\omega}
=\frac{\pi}{2}c(1-c)\left(\frac{\Delta M}{\bar M}\right)^2\omega^2\rho(\omega).$$

For sound in three dimensions $\rho\propto\omega^2$, which gives Rayleigh's $\omega^4$ law. Using a Debye density obtained from the sound velocities, the CPA rate averaged 1.07 times this formula over five frequencies from 0.10 to 0.18 $\omega_{\max}$, at $c=0.1$. Lattice dispersion contributes to the excess: the actual host mode count below $0.15\omega_{\max}$ is 1.025 times the Debye count. I have not separated the remaining causes.

**Q.** Give me a case in which changing the mass without changing the springs is at least plausible.

**A.** Use solid CH₄ with 10% CD₄. Treat each molecule as a rigid point on an fcc lattice. Rough typical inputs are a spring constant $k=0.05$ eV/Å$^2$, neighbour spacing 4.2 Å, and temperature 25 K. The masses are 16.031 and 20.056 u, so

$$\varepsilon=1-\frac{20.056}{16.031}=-0.251.$$

The host band ends at $\omega_{\max}=\sqrt{8k/M}$, or 0.0102 eV. Choose a phonon at 0.006 eV. Then $M\omega^2/k=8(0.5875)^2=2.761$ and $V/k=-0.251\times2.761=-0.693$. The host response is $kF_0=-0.114-0.650i$, giving

$$\frac{\tau}{k}=\frac{-0.693}{1+0.693(-0.114-0.650i)}\approx-0.607-0.297i.$$

The first-order self-energy is one tenth of this. Solving CPA gives $kF=-0.097-0.642i$ and

$$\Sigma/k=-0.0632-0.0276i.$$

The negative real part lowers the mode frequency, as extra mass should. For the damping, a quick estimate sets $dR/d\omega=2\bar M\omega$, with $\bar M/M=1.025$:

$$\Gamma\approx\omega_{\max}\frac{0.0276}{8(1.025)(0.5875)}\approx5.8\times10^{-5}\ {\rm eV}.$$

Including the frequency dependence of $\operatorname{Re}\Sigma$ gives $5.9\times10^{-5}$ eV, a lifetime of 11 ps. The full width of the computed spectral peak agrees with that rate to 0.04%.

For a longitudinal wave along [100], $\phi=8k\sin^2(qa/4)$, where $a=5.94$ Å is the cubic lattice constant. Thus $d\phi/dq=2ka\sin(qa/2)$. The real dispersion condition is $\phi/k=2.761+0.063=2.824$, so $\cos(qa/2)=1-2.824/4=0.294$ and $\sin(qa/2)=0.956$. Hence

$$\ell=\frac{ka\sin(qa/2)}{-\operatorname{Im}\Sigma}
=\frac{5.94\times0.956}{0.0276}\approx206\ \text{Å},$$

or about 21 nm.

**Q.** Is 10% dilute enough to skip the self-consistency?

**A.** It depends on the accuracy wanted. At the same phonon energy and spring constant:

| $c$ | CPA $-\operatorname{Im}\Sigma/k$ | First order |
|---|---:|---:|
| 0.01 | 0.0030 | 0.0030 |
| 0.10 | 0.0276 | 0.0297 |
| 0.30 | 0.0664 | 0.0891 |
| 0.50 | 0.0786 | 0.1484 |

Relative to CPA, the linear result is 8% too large at $c=0.1$ and 89% too large at $c=0.5$. The weak-scattering factor $c(1-c)$ accounts for most of this: at $c=0.5$ it halves the linear value to 0.074, near the CPA value. A crystal made mostly of CD₄ is again nearly uniform, which a law proportional to $c$ cannot represent.

There is no localized mode at either dilute end in this model. CD₄ in CH₄ is heavy, while CH₄ in CD₄ has $\varepsilon=0.20$, below the threshold of about one quarter.

**Q.** Would a real methane crystal show this linewidth?

**A.** I would not predict its total linewidth from this result. A rough classical estimate of phonon–phonon scattering is

$$\Gamma_{\rm anh}\sim\frac{2\gamma^2k_BT}{Mv^2}\frac{\omega^2}{\omega_{\max}},$$

with $v$ the longitudinal sound speed along [100] and $\gamma=3.5$, one sixth of the relative slope of the bond stiffness for a 12–6 pair potential. This value is on the high side: dilation also puts the bonds under tension, which lowers the mode values to 3.33 for longitudinal and 3.0 for transverse waves along [100], and the estimate scales as $\gamma^2$. With $\gamma=3.5$ at 25 K the formula gives $2.1\times10^{-4}$ eV, 3.6 times the disorder width. If the rates add, the total is about 4.6 times the disorder rate, and the 206 Å path falls to roughly 45 Å. The thermal energy is well below $\omega_{\max}$, so the classical estimate is itself uncertain.

The equal-spring assumption is not exact either. The different quantum vibrations swell the CH₄ and CD₄ lattices differently; a linear estimate with the 12–6 pair potential then gives a change of about 4% in spring constant, against a 25% change in mass. This counts only the translational vibrations of rigid points with the same pair potential, and amounts to a spacing difference of under 0.2%. It is not a bound for the real solids: rotational motion and isotope differences in the interaction are left out, and each 1% difference in spacing would change the stiffness by about 21%. The rms displacement, counting all three directions, is 0.28 Å, 6.7% of the spacing. Along one direction it is $0.28/\sqrt3=0.16$ Å, or 3.9%. With a relative stiffness slope of $6\gamma=21$, a change of bond length by that amount would alter the bare stiffness by roughly 80% in a linear estimate. The springs must therefore be read as effective constants at the stated temperature.

Molecular rotation is also absent. At 25 K pure CH₄ is orientationally disordered, whereas pure CD₄ is already partly ordered with a larger cell, so the results for CD₄-rich compositions describe the model rather than the real solid. The first free-rotation energy of CH₄ is about 0.0013 eV, inside the translational band, so coupling to rotation may matter; I have not calculated its effect on the width. By contrast, a crude nearest-neighbour estimate of the repeated-pair scattering missed by CPA, which adds magnitudes and ignores phases, is about 1% of the first-order self-energy. For this example the larger uncertainty lies in the harmonic, rigid-molecule model, not in the single-site average. The numerical output gives the values behind these comparisons.

## Computed values

```
ring: relative error of first-order law = 5.7e-08
ring: relative error of pair-term formula = 3.4e-06
ring: CPA error ratio, 1-c = 0.002 to 0.001 = 3.985
supercells, c=0.5: CPA/mean-mass error, Sigma = 0.000
supercells, c=0.5: CPA/mean-mass error, DOS = 0.017
localized-mode threshold eps = 0.261
light-atom eps in localized-mode test = 0.60
localized M omega^2/k: formula = 11.5150, supercell = 11.5270
square-root law: CPA/formula = 0.9999
low-energy mode count / Debye count = 1.025
CPA rate / Rayleigh-Debye rate, low energy = 1.071
integral of CPA density of states = 1.0002
spectral full width / rate formula = 1.0004
CH4 mass = 16.0313 u
CD4 mass = 20.0564 u
mass parameter eps, CD4 in CH4 = -0.2511
mass parameter eps, CH4 in CD4 = 0.2007
spring constant (rough input) = 0.050 eV/angstrom^2
neighbour spacing (rough input) = 4.20 angstrom
cubic lattice constant = 5.940 angstrom
temperature (input) = 25.0 K
CD4 fraction (input) = 0.10
host maximum phonon energy = 0.01021 eV
example phonon energy = 0.0060 eV
omega/omega_max = 0.5875
M omega^2/k = 2.7613; V/k = -0.6933
host k F0 = -0.1136 -0.6495 i
tau/k = -0.6074 -0.2969 i
medium k F = -0.0965 -0.6416 i
Sigma/k = -0.06323 -0.02755 i
c=0.01: -Im Sigma/k, CPA = 0.00295, first order = 0.00297
c=0.10: -Im Sigma/k, CPA = 0.02755, first order = 0.02969
c=0.30: -Im Sigma/k, CPA = 0.06635, first order = 0.08906
c=0.50: -Im Sigma/k, CPA = 0.07857, first order = 0.14844
disorder linewidth hbar/lifetime = 5.934e-05 eV
disorder lifetime = 11.09 ps
[100] longitudinal mean free path = 206.0 angstrom
same mean free path = 20.60 nm
neglected: force-constant change = 3.65 percent
force-constant change / mass change = 0.145
rms displacement = 0.283 angstrom
rms displacement / spacing = 0.0674
Grueneisen number from 12-6 pair law = 3.50
rough classical anharmonic linewidth = 2.109e-04 eV
anharmonic/disorder linewidth = 3.55
C-H bond length (rough input) = 1.09 angstrom
first free-rotation energy of CH4 = 0.00131 eV
repeated-pair estimate / first-order Sigma = 9.45e-03
```
